# Spreading resistance of a circular contact on a uniaxial conductor

A round metal contact on a crystal that conducts differently along and across its surface normal has no obvious resistivity to put into Maxwell's spreading formula. For the silicon carbide example treated below, the in-plane value gives 2.08 Ω and the normal value gives 10.40 Ω, while the resistance of the model is 4.65 Ω. If the spreading part is subtracted from a measured resistance in order to find the quality of the interface, the first choice leaves 2.57 Ω too much to be blamed on the interface. That is more than ten times what the interface adds in this example.

Let the conductor fill the half-space $z>0$, with its axis along $z$. Its resistivity is $\rho_p$ for current in the plane and $\rho_n$ for current along the normal. A perfectly conducting disc of radius $a$ lies on the surface and is held at potential $V_0$. The rest of the surface is insulating, and the potential vanishes far away. Transport is ohmic, and for the present the interface itself has no resistance. The current density is then

$$
J_x=-\frac{1}{\rho_p}\frac{\partial V}{\partial x},\qquad
J_y=-\frac{1}{\rho_p}\frac{\partial V}{\partial y},\qquad
J_z=-\frac{1}{\rho_n}\frac{\partial V}{\partial z}.
$$

In a steady state $\nabla\cdot\mathbf J=0$, so

$$
\frac{1}{\rho_p}\left(\frac{\partial^2V}{\partial x^2}+\frac{\partial^2V}{\partial y^2}\right)+\frac{1}{\rho_n}\frac{\partial^2V}{\partial z^2}=0 .
$$

Define a rescaled depth

$$
\zeta=z\sqrt{\frac{\rho_n}{\rho_p}},\qquad
\frac{\partial}{\partial z}=\sqrt{\frac{\rho_n}{\rho_p}}\,\frac{\partial}{\partial\zeta}.
$$

Two derivatives bring the factor $\rho_n/\rho_p$, which turns the last coefficient from $1/\rho_n$ into $1/\rho_p$. All three coefficients are now equal and cancel, leaving Laplace's equation in $(x,y,\zeta)$. The surface $z=0$ is also $\zeta=0$, and lengths within it are untouched, so the disc remains a disc of radius $a$. The insulating condition $\partial V/\partial z=0$ becomes $\partial V/\partial\zeta=0$. The potential problem is therefore that of an isotropic conductor.

The current is not simply that of the isotropic problem, because it contains one normal derivative:

$$
J_z=-\frac{1}{\rho_n}\sqrt{\frac{\rho_n}{\rho_p}}\,\frac{\partial V}{\partial\zeta}
=-\frac{1}{\sqrt{\rho_p\rho_n}}\frac{\partial V}{\partial\zeta}.
$$

This is where the geometric mean enters. Write $\bar\rho=\sqrt{\rho_p\rho_n}$. The total current is

$$
I=\frac{1}{\bar\rho}\int_{\rm disc}\left(-\frac{\partial V}{\partial\zeta}\right)dA ,
$$

and what remains is to find the integral, which contains no resistivity.

The potential of a point source at depth $c$ is proportional to $1/\sqrt{r^2+(\zeta-c)^2}$, where $r^2=x^2+y^2$. That this satisfies Laplace's equation is an algebraic identity, so it also holds for an imaginary depth $c=-it$, wherever the square root is smooth. Superpose such sources:

$$
V(r,\zeta)=\frac{V_0}{\pi}\int_{-a}^{a}\frac{dt}{\sqrt{r^2+(\zeta+it)^2}} .
$$

The quantity under the root is $r^2+\zeta^2-t^2+2i\zeta t$. For $\zeta>0$ its imaginary part vanishes only at $t=0$, where the real part is positive. It therefore never meets the negative real axis, and the root with positive real part is smooth. Changing $t$ to $-t$ gives the complex conjugate, so $V$ is real.

Now let $\zeta\to0$ from above. For $|t|<r$ the root tends to $\sqrt{r^2-t^2}$. For $|t|>r$ it tends to $+i\sqrt{t^2-r^2}$ when $t>0$ and to $-i\sqrt{t^2-r^2}$ when $t<0$, so these two contributions cancel. Under the disc, $r<a$, the surviving range is $-r<t<r$, and

$$
V=\frac{V_0}{\pi}\int_{-r}^{r}\frac{dt}{\sqrt{r^2-t^2}}=\frac{V_0}{\pi}\,\pi=V_0 .
$$

Outside it, $r>a$, the whole range survives:

$$
V=\frac{V_0}{\pi}\int_{-a}^{a}\frac{dt}{\sqrt{r^2-t^2}}=\frac{2V_0}{\pi}\arcsin\frac{a}{r}.
$$

Outside the disc $r^2-t^2$ stays positive, so $V$ continues smoothly through $\zeta=0$. Replacing $\zeta$ by $-\zeta$ and $t$ by $-t$ leaves the integral unchanged. Hence $V$ is even in $\zeta$ there, its normal derivative is zero, and the insulating condition holds.

No other solution of finite dissipation exists. The difference $W$ of two solutions vanishes on the disc, has no normal derivative on the free surface, and vanishes far away. Integrating $\nabla\cdot(W\nabla W)=|\nabla W|^2$ over the rescaled half-space leaves no surface term, so $\nabla W=0$ and $W=0$.

For the flux, let $f(\zeta+it)$ denote the integrand. Since $\partial f/\partial t=i\,\partial f/\partial\zeta$, we have $\partial f/\partial\zeta=-i\,\partial f/\partial t$, and the integral over $t$ can be done at once:

$$
\frac{\partial V}{\partial\zeta}=-\frac{iV_0}{\pi}\left[f(\zeta+ia)-f(\zeta-ia)\right].
$$

On the disc the two roots tend to $\pm i\sqrt{a^2-r^2}$, so the two values of $f$ are $\mp i/\sqrt{a^2-r^2}$. The bracket is $-2i/\sqrt{a^2-r^2}$, and $(-i)(-2i)=-2$. Therefore

$$
-\frac{\partial V}{\partial\zeta}=\frac{2V_0}{\pi\sqrt{a^2-r^2}} .
$$

Integrating over rings of area $2\pi r\,dr$,

$$
\int_0^a\frac{2V_0}{\pi\sqrt{a^2-r^2}}\,2\pi r\,dr
=4V_0\left[-\sqrt{a^2-r^2}\right]_0^a=4aV_0 .
$$

Thus $I=4aV_0/\bar\rho$, and

$$
R=\frac{V_0}{I}=\frac{\sqrt{\rho_p\rho_n}}{4a}.
$$

For $\rho_p=\rho_n=\rho$ this is the one-sided Maxwell result $\rho/(4a)$. The mean is taken over the two distinct resistivities. A cube-root mean over the three axes, $(\rho_p^2\rho_n)^{1/3}$, would give 3.56 Ω in the example.

The square root can be understood from the depth of the current. If the current occupies a depth $\ell$ below a contact of width $a$, the normal path has a resistance of order $\rho_n\ell/a^2$ and the sideways path one of order $\rho_p/\ell$. They are comparable when $\ell\sim a\sqrt{\rho_p/\rho_n}$, and each is then of order $\sqrt{\rho_p\rho_n}/a$. A large normal resistivity is partly evaded by a shallower flow.

Substituting $V_0=I\bar\rho/(4a)$ into the flux gives the current density at the contact,

$$
J_z(r)=\frac{I}{2\pi a\sqrt{a^2-r^2}} .
$$

At fixed total current this profile does not depend on either resistivity. The fraction of the current that enters within radius $r$ is $1-\sqrt{1-r^2/a^2}$, which reaches one half at $r=\sqrt3\,a/2$.

The same fact settles the two-sided constriction, a circular opening in a thin insulating film between two such crystals with their axes along the normal. If the opening is an equipotential, both sides require the same current profile, so the current is continuous at every point of the opening and the assumption is consistent. The two resistances add in series:

$$
R_{\rm two}=\frac{\bar\rho_1+\bar\rho_2}{4a},
$$

which is $\sqrt{\rho_p\rho_n}/(2a)$ for identical crystals.

On the axis, $r=0$, the potential is

$$
V=\frac{V_0}{\pi}\int_{-a}^{a}\frac{dt}{\zeta+it}
=\frac{V_0}{\pi}\int_{-a}^{a}\frac{\zeta\,dt}{\zeta^2+t^2}
=\frac{2V_0}{\pi}\arctan\frac{a}{\zeta},
$$

where the odd imaginary part has dropped out. It falls to $V_0/2$ at $\zeta=a$, that is at $z=a\sqrt{\rho_p/\rho_n}$. On the surface the arcsine reaches the same value at $r=\sqrt2\,a$, whatever the anisotropy. Far away, all the imaginary depths are negligible and the integral tends to $2aV_0/(\pi s)$, with $s=\sqrt{r^2+\zeta^2}$. In terms of the current,

$$
V\simeq\frac{I\bar\rho}{2\pi s}.
$$

A real wafer has a finite thickness $t_w$. Suppose that its back is grounded. In rescaled space the back lies at $h=t_w\sqrt{\rho_n/\rho_p}$. For $h\gg a$ the contact acts on the back as a point source. Image sources at $\zeta=2mh$, with signs $(-1)^m$ for $m=\pm1,\pm2,\dots$, make the whole set even about $\zeta=0$ and odd about $\zeta=h$, as the two surfaces require. At the contact the images change the potential by

$$
\Delta V=\frac{I\bar\rho}{2\pi}\,2\sum_{m=1}^{\infty}\frac{(-1)^m}{2mh}
=-\frac{I\bar\rho\ln2}{2\pi h}.
$$

Dividing by $I\bar\rho/(4a)$ gives, to leading order in $a/h$,

$$
\frac{\Delta R}{R}=-\frac{2\ln2}{\pi}\frac{a}{h}.
$$

The wafer must also be wide compared with $h$, since width is not rescaled. In the opposite limit, $h\ll a$, the current goes almost straight down and $R\to\rho_nt_w/(\pi a^2)$. The in-plane resistivity then drops out, and the geometric mean no longer applies.

An interface with specific resistivity $\rho_c$, in Ω cm², also adds resistance. At fixed $I$, write the current density as $\mathbf J_0+\mathbf j$, where $\mathbf J_0$ is the flow found above and $\mathbf j$ is divergence-free with no net current through the disc. The cross term in the bulk dissipation is proportional to $\int\nabla V\cdot\mathbf j\,d^3r$. This becomes a surface integral of $V\mathbf j$, which vanishes because $V$ is constant on the disc. The bulk dissipation is therefore at least $I^2\bar\rho/(4a)$. The interface dissipates $\rho_c\int J_z^2\,dA$, which is at least $\rho_cI^2/(\pi a^2)$, the value for uniform current. For a wafer of finite thickness with a grounded back the same argument holds, but with $\bar\rho/(4a)$ replaced by the smaller interface-free resistance of that wafer. Hence, for the half-space,

$$
R\ge\frac{\bar\rho}{4a}+\frac{\rho_c}{\pi a^2}.
$$

Consider a nickel-silicide dot of radius 50 µm on n-type 6H-SiC at 300 K, with the crystal axis along the normal. Rough typical inputs are an electron density of $10^{18}$ cm⁻³ and mobilities of 150 cm²/Vs in the plane and 30 cm²/Vs along the normal. From $\rho=1/(qn\mu)$, with $q$ the elementary charge, $\rho_p=0.0416$ Ω cm and $\rho_n=0.2081$ Ω cm. Then

$$
\bar\rho=\sqrt{0.0416\times0.2081}\ \Omega\,\text{cm}=0.0930\ \Omega\,\text{cm},
$$

$$
R=\frac{0.0930\ \Omega\,\text{cm}}{4\times0.0050\ \text{cm}}=4.65\ \Omega .
$$

The potential falls to half at a depth of 22.4 µm on the axis but at a radius of 70.7 µm on the surface. Half the current enters outside a radius of 43.3 µm.

A numerical solution of the original equation, without rescaling, gives 4.66 Ω for a very large crystal. With $\rho_n/\rho_p$ set to 0.2, 1, 5 and 25, such solutions exceed the formula by between 0.10 % and 0.25 % of its value, inside the 1 % allowed for a finite mesh and a finite outer boundary.

For a wafer 400 µm thick, $h=894$ µm. The image formula predicts a reduction of 2.47 % relative to the thick crystal, and the numerical solution gives 2.41 %. Most of the small difference comes from the numerical thick crystal, whose grounded outer boundary at a finite distance lowers its resistance by about 0.06 %. An interface resistivity of $10^{-5}$ Ω cm² must add at least 0.127 Ω; numerically it adds about 0.20 Ω. The excess over the bound is the price of non-uniform current at the interface together with the change it forces on the flow in the bulk. With thickness and interface included together the numerical resistance is 4.75 Ω, which the finite mesh makes too high by about 0.01 Ω. The small net change comes from two corrections of opposite sign and is particular to these numbers.

The interface can differ greatly from one device to another. Annealed nickel contacts on n-type SiC have specific resistivities spread over roughly $10^{-6}$ to $10^{-4}$ Ω cm². At the upper end the minimum addition is 1.27 Ω, or 27 % of the spreading resistance. Temperature matters too: if both mobilities fell as $T^{-2}$ at fixed electron density, $R$ at 400 K would be 1.78 times its value at 300 K, or 8.3 Ω. The fixed density is a strong assumption. Nitrogen donors in 6H-SiC are only partly ionised at this density, and their further ionisation on heating can cancel much of that rise. Many SiC wafers are cut a few degrees off the axis, and this tilt is not included here.

Some of the other assumptions can be checked by estimates for these inputs. Suppose that the silicide, itself a poorer conductor, is covered over its whole area by a metal layer 1 µm thick with a resistivity of 3 µΩ cm. This layer has a sheet resistance of 0.030 Ω per square, 0.6 % of $R$, so treating the disc as an equipotential is reasonable. At 10 mA the spreading voltage is 46.5 mV and the power $P$ is 0.465 mW. Taking all the heat as released at the disc, with a thermal conductivity $\kappa$ of 3 W/(cm K), the isotropic form of the same formula gives a temperature rise of $P/(4\kappa a)\approx8$ mK. This overestimates the rise by roughly a factor of two, because the heat is in fact released throughout the spreading region. The mean normal field under the disc is 26 V/cm, a low field for this material.

The calculated current density diverges at the rim, although its integral is finite. Ohmic transport cannot describe distances shorter than the mean free path, estimated in the plane as 6 nm for an effective mass of 0.4 electron masses. For a rim of width $\delta\ll a$ the current fraction is about $\sqrt{2\delta/a}$, here 1.6 %. The interface resistance smooths the divergence over a distance of order $\rho_c/\bar\rho$, about 1 µm, well before that limit is reached. For contacts whose radius approaches the mean free path, the diffusive formula itself fails. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
Electron density: 1.0e+18 cm^-3
In-plane mobility: 150 cm2/Vs
Normal mobility: 30 cm2/Vs
Temperature: 300 K
Contact radius: 50.0 um
In-plane resistivity: 0.04161 ohm cm
Normal resistivity: 0.20805 ohm cm
Resistivity ratio normal/in-plane: 5.000
Depth stretch factor: 2.2361
Geometric mean resistivity: 0.09304 ohm cm
One-sided spreading resistance: 4.6521 ohm
Two-sided constriction resistance: 9.3043 ohm
Using in-plane resistivity alone: 2.0805 ohm
Using normal resistivity alone: 10.4025 ohm
Using cube-root mean: 3.5576 ohm
Direct R / formula, rho_n/rho_p=0.2: 1.00099
Direct R / formula, rho_n/rho_p=1: 1.00149
Direct R / formula, rho_n/rho_p=5: 1.00179
Direct R / formula, rho_n/rho_p=25: 1.00245
Direct example resistance, large crystal: 4.6605 ohm
Half-voltage depth on axis: 22.36 um
Half-voltage radius on surface: 70.71 um
Radius enclosing half the current: 43.30 um
Wafer thickness: 400.0 um
Rescaled wafer thickness: 894.4 um
Thickness reduction, image formula: 2.47 %
Thickness reduction, direct: 2.41 %
Interface resistivity: 1.0e-05 ohm cm2
Minimum interface addition: 0.1273 ohm
Direct interface addition: 0.1992 ohm
Direct R with thickness and interface: 4.7471 ohm
Metal resistivity: 3.0 uohm cm
Metal thickness: 1.0 um
Metal sheet resistance: 0.0300 ohm/square
Metal sheet/spreading ratio: 0.64 %
Test current: 10.0 mA
Spreading voltage: 46.52 mV
Spreading power: 0.4652 mW
Thermal conductivity: 3.0 W/(cm K)
Self-heating estimate: 7.75 mK
Mean normal field under disc: 26.49 V/cm
Effective mass for path estimate: 0.40 m_e
In-plane mean free path estimate: 6.30 nm
Mean free path / contact radius: 1.26e-04
Hot operating temperature: 400 K
Assumed inverse mobility power: 2.0
Hot/cold resistance at fixed density: 1.778
Hot spreading resistance estimate: 8.270 ohm
```
